# How Nonuniform Target Current Broadens the Reactive Sputtering Mode Transition: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: nonuniform target current broadens the metal-to-compound
transition of a reactive sputtering target. A zone with relative current
density j is half covered at pressure j*p0; the metallic emission fraction M,
as a function of ln(p), has variance pi^2/3 + Var_w(ln j), w = current share.
Gas feedback amplifies this change when the oxygen flow is the control.

Symbols: x = p/p0, u = ln x, theta = compound coverage, alpha = sticking
probability of O2 on bare metal, S = pumping speed, Q = oxygen inlet flow.
"Matched even target": same current spread evenly over a smaller area so that
the mean ln(p) of its transition equals that of the racetrack target.
Parameters are rough typical values for Ni sputtered in Ar/O2 to form NiO.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- inputs (SI) ----------
q, kB = const.e, const.k
temperature = 300.0
kT = kB * temperature
mTorr = 1e-3 * const.torr
sccm = 1e-6 * const.atm / (kB * 273.15) / 60.0      # molecules per second
target_radius, track_radius, track_sigma = 0.038, 0.020, 0.006
current_floor = 0.05                 # relative to the Gaussian peak
current = 0.5
yield_metal, yield_compound = 1.5, 0.3
alpha = 0.3
collector_area, volume = 0.30, 0.05
site_density = 1.5e19
argon_pressure = 4.0 * mTorr
return_fraction = 0.05               # used only to size redeposition
gas_diameter = 0.36e-9               # used only to size gas depletion

oxygen_mass = 2 * 15.999 * const.atomic_mass
flux_per_pa = 1 / np.sqrt(2 * np.pi * oxygen_mass * kT)
target_area = np.pi * target_radius**2
ion_rate = current / q
mean_density = current / target_area
p0 = mean_density * yield_compound / (q * 2 * alpha * flux_per_pa)

# ---------- racetrack zones ----------
edges = np.linspace(0, target_radius, 61)
radius = 0.5 * (edges[1:] + edges[:-1])
area_share = np.diff(edges**2) / target_radius**2
profile = current_floor + np.exp(-(radius - track_radius)**2
                                 / (2 * track_sigma**2))
j = profile / np.sum(area_share * profile)
w = area_share * j
mean_log = np.sum(w * np.log(j))
var_log = np.sum(w * (np.log(j) - mean_log)**2)
j_match = np.exp(mean_log)

u = np.linspace(-18, 18, 3601)
x = np.exp(u)


def metal_fraction(xv, rel, weight, implant=0.0):
    """Current-weighted bare fraction; implant = ion/chemisorption at j=1."""
    xv = np.atleast_1d(xv)[:, None]
    supply = xv * (1 + implant * rel)
    return np.sum(weight * rel / (supply + rel), axis=1)


def moments(M):
    mid = 0.5 * (u[1:] + u[:-1])
    density = -np.diff(M)
    density = density / density.sum()
    mean = np.sum(mid * density)
    return mean, np.sum((mid - mean)**2 * density)


def uptake(xv, M):
    """O2 molecules per second taken up by target and collector."""
    compound = ion_rate * yield_compound * (1 - M)
    metal = ion_rate * yield_metal * M
    gas = 2 * alpha * flux_per_pa * p0 * xv * collector_area
    theta_c = (compound + gas) / (compound + gas + metal)
    total = compound / 2 + gas * (1 - theta_c) / 2
    return total, theta_c, compound + metal


def critical_speed(M):
    slope = np.gradient(uptake(x, M)[0], u) / (x * p0)
    return kT * np.max(-slope[u > -6])


def flow_curve(M, speed):
    return uptake(x, M)[0] + speed * p0 * x / kT


def window(Q):
    falling = np.where(np.diff(Q) < 0)[0]
    return 0.0 if len(falling) == 0 else Q[falling[0]] - Q[falling[-1] + 1]


one = np.array([1.0])
M_track = metal_fraction(x, j, w)
M_even = metal_fraction(x, one, one)
M_match = metal_fraction(x, one * j_match, one)

# ---------- width law: numerical moments against the formula ----------
mean_t, var_t = moments(M_track)
mean_e, var_e = moments(M_even)
assert abs(mean_t - mean_log) < 1e-3 and mean_log > 0
assert abs(var_e - np.pi**2 / 3) < 2e-3
assert abs(var_t - np.pi**2 / 3 - var_log) < 2e-3
slope_even = np.max(-np.gradient(M_even, u))
slope_track = np.max(-np.gradient(M_track, u))
assert abs(slope_even - 0.25) < 1e-4 and slope_track < slope_even

# ---------- covered area against metal emission at p = p0 ----------
area_cover = np.sum(area_share / (1 + j))
emission = metal_fraction(1.0, j, w)[0]
assert area_cover > 0.5 and emission > 0.5

# ---------- cause: oxygen supply that follows the current ----------
var_ion_only = moments(metal_fraction(x, j, w, implant=100.0))[1]
assert abs(var_ion_only - np.pi**2 / 3) < 0.01 * var_log

# ---------- flow control ----------
G, theta_c, deposited = uptake(x, M_track)
assert np.allclose(G, deposited * theta_c / 2, rtol=1e-9)
Sc_even, Sc_match, Sc_track = map(critical_speed,
                                 (M_even, M_match, M_track))
assert Sc_track < Sc_match < Sc_even
S_mid = 0.5 * (Sc_track + Sc_match)
S_low, S_high = 0.5 * Sc_match, 1.05 * Sc_match
win_match_low = window(flow_curve(M_match, S_low))
win_track_low = window(flow_curve(M_track, S_low))
assert 0 < win_track_low < win_match_low


def crossing(M, speed):
    """Flow change that takes M from 0.7 to 0.5."""
    Q = flow_curve(M, speed)
    points = np.interp([0.7, 0.5], M[::-1], u[::-1])
    first, last = np.interp(points, u, Q)
    return last - first


cross_match = crossing(M_match, S_high)
cross_track = crossing(M_track, S_high)
assert cross_track > cross_match > 0


# ---------- independent time integration ----------
def settle(areas, densities, Q, speed, covered):
    n = len(areas)
    ions = densities / q

    def rates(t, y):
        th, tc, xg = y[:n], y[n], y[n + 1]
        F = flux_per_pa * p0 * xg
        d_target = (2 * alpha * F * (1 - th)
                    - ions * yield_compound * th) / site_density
        compound = np.sum(areas * ions * yield_compound * th)
        metal = np.sum(areas * ions * yield_metal * (1 - th))
        d_coll = ((compound + 2 * alpha * F * collector_area) * (1 - tc)
                  - metal * tc) / (site_density * collector_area)
        bare = np.sum(areas * (1 - th)) + collector_area * (1 - tc)
        d_gas = (Q - speed * p0 * xg / kT - alpha * F * bare)
        return np.concatenate((d_target, [d_coll, d_gas * kT
                                          / (volume * p0)]))

    start = np.zeros(n + 2)
    if covered:
        start[:] = 1.0
        start[-1] = Q * kT / (speed * p0)
    sol = solve_ivp(rates, (0, 5000), start, method="BDF",
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    return sol.y[:n, -1], sol.y[n + 1, -1]


def steady_root(rel, weight, Q, speed, low, high):
    def excess(xv):
        M = metal_fraction(xv, rel, weight)[0]
        return (uptake(xv, M)[0] + speed * p0 * xv / kT - Q) / sccm
    return brentq(excess, low, high, xtol=1e-13)


# matched even target: two stable states at one flow
Q_match = flow_curve(M_match, S_mid)
falling = np.where(np.diff(Q_match) < 0)[0]
i_up, i_down = falling[0], falling[-1] + 1
Q_test = 0.5 * (Q_match[i_up] + Q_match[i_down])
root_low = steady_root(one * j_match, one, Q_test, S_mid, 1e-6, x[i_up])
root_high = steady_root(one * j_match, one, Q_test, S_mid, x[i_down], 1e3)
area_m = np.array([target_area / j_match])
dens_m = np.array([mean_density * j_match])
x_bare = settle(area_m, dens_m, Q_test, S_mid, False)[1]
x_cov = settle(area_m, dens_m, Q_test, S_mid, True)[1]
assert abs(x_bare / root_low - 1) < 1e-3
assert abs(x_cov / root_high - 1) < 1e-3
assert x_cov > 1.05 * x_bare

# racetrack target: one state, tested at the steepest point of its curve
Q_track = flow_curve(M_track, S_mid)
assert np.all(np.diff(Q_track) > 0)
net_slope = np.gradient(Q_track, u) / x
candidates = np.where((u > -6) & (u < 4))[0]
i_steep = candidates[np.argmin(net_slope[candidates])]
Q_steep = Q_track[i_steep]
areas_t, dens_t = target_area * area_share, mean_density * j
th_a, xa = settle(areas_t, dens_t, Q_steep, S_mid, False)
th_b, xb = settle(areas_t, dens_t, Q_steep, S_mid, True)
assert abs(xa / x[i_steep] - 1) < 1e-3 and abs(xb / xa - 1) < 1e-3
assert np.max(np.abs(th_a - xa / (xa + j))) < 1e-5
weak, strong = np.argmin(j), np.argmax(j)
assert th_a[weak] > th_a[strong]


# ---------- neglected effects, put back one at a time ----------
def speed_reduction(M_non, M_uni):
    """Percent drop of critical speed relative to a matched even target."""
    shift = moments(M_non)[0] - moments(M_uni)[0]
    matched = np.interp(u - shift, u, M_uni)
    return 100 * (1 - critical_speed(M_non) / critical_speed(matched))


def with_redeposition(rel, weight, r):
    ratio = yield_metal / yield_compound
    M = metal_fraction(x, rel, weight)
    for _ in range(80):
        gain = (x + r * (1 - M))[:, None]
        loss = rel + (r * ratio * M)[:, None]
        new = np.sum(weight * loss / (loss + gain), axis=1)
        change = np.max(np.abs(new - M))
        M = new
    assert change < 1e-11
    return M


reduction = speed_reduction(M_track, M_even)
assert abs(reduction - 100 * (1 - Sc_track / Sc_match)) < 0.1
implant = mean_density / (q * alpha * flux_per_pa * argon_pressure)
M_imp = metal_fraction(x, j, w, implant)
M_imp_even = metal_fraction(x, one, one, implant)
M_red = with_redeposition(j, w, return_fraction)
M_red_even = with_redeposition(one, one, return_fraction)
free_path = kT / (np.sqrt(2) * np.pi * gas_diameter**2 * argon_pressure)
depletion = (3 * alpha * (1 - th_a[strong]) * track_sigma
             / (4 * free_path))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Ni target in Ar/O2, rough typical parameters")
show("target radius", target_radius * 1e3, "mm")
show("racetrack radius", track_radius * 1e3, "mm")
show("racetrack Gaussian sigma", track_sigma * 1e3, "mm")
show("current floor / Gaussian peak", current_floor)
show("total current", current, "A")
show("mean current density", mean_density / 10, "mA/cm2")
show("metal yield", yield_metal, "atoms/ion")
show("compound yield", yield_compound, "metal atoms/ion")
show("O2 sticking probability", alpha)
show("collector area", collector_area * 1e4, "cm2")
show("gas temperature", temperature, "K")
show("argon pressure", argon_pressure / mTorr, "mTorr")
show("p0, half coverage at mean current", p0 / mTorr, "mTorr")
show("smallest j", j[weak])
show("largest j", j[strong])
show("half-coverage pressure, weakest zone", j[weak] * p0 / mTorr, "mTorr")
show("half-coverage pressure, track", j[strong] * p0 / mTorr, "mTorr")
show("mean shift of ln p", mean_log)
show("area factor of matched even target", 1 / j_match)
show("variance of ln j, current weighted", var_log)
show("variance of ln p, even target", var_e)
show("variance of ln p, racetrack (numerical)", var_t)
show("standard deviation ratio, racetrack/even", np.sqrt(var_t / var_e))
show("largest log slope, even", slope_even)
show("largest log slope, racetrack", slope_track)
show("covered area share at p0, racetrack", area_cover)
show("metallic emission fraction at p0, racetrack", emission)
show("excess variance, ion-supplied oxygen", var_ion_only - np.pi**2 / 3)
show("critical speed, even full-area target", Sc_even * 1e3, "L/s")
show("critical speed, matched even target", Sc_match * 1e3, "L/s")
show("critical speed, racetrack", Sc_track * 1e3, "L/s")
show("critical-speed reduction by broadening", reduction, "%")
show("weak pumping speed", S_low * 1e3, "L/s")
show("hysteresis there, matched even", win_match_low / sccm, "sccm")
show("hysteresis there, racetrack", win_track_low / sccm, "sccm")
show("middle pumping speed", S_mid * 1e3, "L/s")
show("hysteresis there, matched even", window(Q_match) / sccm, "sccm")
show("bistable test flow, matched even", Q_test / sccm, "sccm", 5)
show("pressure from bare start", x_bare * p0 / mTorr, "mTorr")
show("pressure from covered start", x_cov * p0 / mTorr, "mTorr")
show("test flow, racetrack", Q_steep / sccm, "sccm", 5)
show("pressure from bare start, racetrack", xa * p0 / mTorr, "mTorr")
show("pressure from covered start, racetrack", xb * p0 / mTorr, "mTorr")
show("coverage there, weakest zone", th_a[weak])
show("coverage there, track", th_a[strong])
show("strong pumping speed", S_high * 1e3, "L/s")
show("flow for M 0.7 to 0.5, matched even", cross_match / sccm, "sccm")
show("flow for M 0.7 to 0.5, racetrack", cross_track / sccm, "sccm")
show("implantation/chemisorption at j=1", implant)
show("excess variance with implantation",
     moments(M_imp)[1] - moments(M_imp_even)[1])
show("speed reduction with implantation",
     speed_reduction(M_imp, M_imp_even), "%")
show("assumed returning fraction", return_fraction)
show("j where burial equals sputtering (M=1)",
     return_fraction * yield_metal / yield_compound)
show("excess variance with redeposition",
     moments(M_red)[1] - moments(M_red_even)[1])
show("speed reduction with redeposition",
     speed_reduction(M_red, M_red_even), "%")
show("gas mean free path", free_path * 1e3, "mm")
show("estimated O2 depletion over track", 100 * depletion, "%")
print("finished without a failed check")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 124, in <module>
    assert np.allclose(G, deposited * theta_c / 2, rtol=1e-9)
AssertionError
```

Diagnosis: The physics identity was sound, but the program lost precision. At very high pressure it computed the tiny bare fraction of the collector as 1 - theta_c and multiplied that rounding error by a very large gas flux, which spoiled the comparison of gas uptake with oxygen stored in the film. The bare fraction is now computed directly from the collector balance, as metal flux divided by the sum of the fluxes. No test, tolerance, parameter or pressure range is changed.

Diff:

```diff
@@ -77,6 +77,8 @@
     metal = ion_rate * yield_metal * M
     gas = 2 * alpha * flux_per_pa * p0 * xv * collector_area
-    theta_c = (compound + gas) / (compound + gas + metal)
-    total = compound / 2 + gas * (1 - theta_c) / 2
+    all_fluxes = compound + gas + metal
+    theta_c = (compound + gas) / all_fluxes
+    bare_c = metal / all_fluxes      # direct form avoids cancellation
+    total = compound / 2 + gas * bare_c / 2
     return total, theta_c, compound + metal
 
```

Output now:

```
Ni target in Ar/O2, rough typical parameters
target radius: 38 mm
racetrack radius: 20 mm
racetrack Gaussian sigma: 6 mm
current floor / Gaussian peak: 0.05
total current: 0.5 A
mean current density: 11.02 mA/cm2
metal yield: 1.5 atoms/ion
compound yield: 0.3 metal atoms/ion
O2 sticking probability: 0.3
collector area: 3000 cm2
gas temperature: 300 K
argon pressure: 4 mTorr
p0, half coverage at mean current: 0.09594 mTorr
smallest j: 0.1173
largest j: 2.255
half-coverage pressure, weakest zone: 0.01125 mTorr
half-coverage pressure, track: 0.2164 mTorr
mean shift of ln p: 0.2973
area factor of matched even target: 0.7428
variance of ln j, current weighted: 0.4189
variance of ln p, even target: 3.29
variance of ln p, racetrack (numerical): 3.709
standard deviation ratio, racetrack/even: 1.062
largest log slope, even: 0.25
largest log slope, racetrack: 0.2308
covered area share at p0, racetrack: 0.5746
metallic emission fraction at p0, racetrack: 0.5746
excess variance, ion-supplied oxygen: -0.0001828
critical speed, even full-area target: 140.6 L/s
critical speed, matched even target: 119.5 L/s
critical speed, racetrack: 106.4 L/s
critical-speed reduction by broadening: 10.97 %
weak pumping speed: 59.76 L/s
hysteresis there, matched even: 0.3952 sccm
hysteresis there, racetrack: 0.2928 sccm
middle pumping speed: 113 L/s
hysteresis there, matched even: 0.01123 sccm
bistable test flow, matched even: 4.0869 sccm
pressure from bare start: 0.05174 mTorr
pressure from covered start: 0.1154 mTorr
test flow, racetrack: 4.0739 sccm
pressure from bare start, racetrack: 0.07777 mTorr
pressure from covered start, racetrack: 0.07777 mTorr
coverage there, weakest zone: 0.8736
coverage there, track: 0.2644
strong pumping speed: 125.5 L/s
flow for M 0.7 to 0.5, matched even: 0.07572 sccm
flow for M 0.7 to 0.5, racetrack: 0.1559 sccm
implantation/chemisorption at j=1: 0.1599
excess variance with implantation: 0.3204
speed reduction with implantation: 8.907 %
assumed returning fraction: 0.05
j where burial equals sputtering (M=1): 0.25
excess variance with redeposition: 0.2991
speed reduction with redeposition: 7.097 %
gas mean free path: 13.49 mm
estimated O2 depletion over track: 7.362 %
finished without a failed check
```
